\section*{How ionized vacancies near a metal shift a Schottky barrier}

\section{A moved intercept under an unmoved band top}

In a model Pt/TiO$_2$ contact, a sheet of ionized vacancies 0.5 nm from the metal moves the voltage intercept of $1/C^2$ from 0.919 V to 0.618 V. The highest point of the conduction band, taken without the image energy of the travelling electron, nevertheless stays at 1.00 eV. Capacitance therefore reports a barrier lower by 0.302 eV, while the band maximum reports no change. The two readings refer to different parts of the band: the sheet and its image charge leave a thin spike at the metal and lower the band in the depletion layer behind it.

When this outer band is continued back to the metal surface, its lowering there is the sheet charge times its distance from the metal, divided by the permittivity. The lowering shrinks to zero towards the bulk, where the band edge is fixed. This appendix derives that result, its effect on capacitance and current, and the conditions under which it may be used.

\section{Model and signs}

The metal fills $z<0$ and an n-type semiconductor fills $z>0$. The algebra uses atomic units, with elementary charge $e=1$ and permittivity $\varepsilon=\varepsilon_r/(4\pi)$. Let $U(z)$ be the conduction-band edge for an electron, measured from the metal Fermi level. An electron has charge $-1$, so $U=-V+\text{constant}$, where $V$ is the electrostatic potential. Poisson's equation $V''=-\rho/\varepsilon$ becomes
\begin{equation}
U''=\frac{\rho}{\varepsilon},\qquad
\rho=N+\rho_v-n,\qquad n=Ne^{-(U-U_b)/kT}.
\label{poisson}
\end{equation}
Here $N$ is the uniform density of ionized donors, $\rho_v$ the added vacancy charge and $n$ the electron density. The boundary conditions are
\begin{equation}
U(0)=\phi_0,\qquad U(\infty)=U_b=\xi-V_R,\qquad U'(\infty)=0,
\end{equation}
where $\xi$ is the bulk band edge above the semiconductor Fermi level and $V_R$ is the reverse bias. The contact barrier $\phi_0$ is held fixed when vacancies are added: a change of chemical bonding at the metal would be a separate effect. The charge is averaged over the plane, $\varepsilon$ is uniform and independent of field, and the vacancy charge does not follow the bias.

\section{The dipole step}

For a sheet of charge $\sigma$ per area at depth $d$, $\rho_v=\sigma\delta(z-d)$. Integrating (\ref{poisson}) across the sheet gives a jump in slope,
\begin{equation}
U'(d^+)-U'(d^-)=\frac{\sigma}{\varepsilon}.
\label{jump}
\end{equation}
Consider first the sheet and an opposite charge $-\sigma$ on the metal, with nothing else present. The pair is neutral, so its field vanishes for $z>d$. Equation (\ref{jump}) then makes the slope $-\sigma/\varepsilon$ for $0<z<d$. With zero energy at the metal, the contribution of the pair is
\begin{equation}
U_s(z)=
\begin{cases}
-\sigma z/\varepsilon, & 0<z<d,\\
-\sigma d/\varepsilon, & z>d.
\end{cases}
\end{equation}
Positive vacancies lower the electron energy behind the sheet. The full length $d$ enters because the image charge resides on the metal surface. The fictitious point charges at $-d$ used in the method of images would suggest a separation $2d$, but their field inside the metal is not real.

The depletion charge responds to this step, so superposition alone does not finish the argument. To include the response, remove the spike from the full solution by defining
\begin{equation}
P(z)=U(z)-g(z),\qquad
g(z)=\frac{\sigma}{\varepsilon}\max(d-z,0).
\end{equation}
The slope of $g$ rises from $-\sigma/\varepsilon$ to zero at $d$, hence $g''=\sigma\delta(z-d)/\varepsilon$. Subtracting this from (\ref{poisson}) cancels the sheet:
\begin{equation}
P''=\frac{N-n}{\varepsilon},\qquad
P(0)=\phi_0-\frac{\sigma d}{\varepsilon},\qquad
P(z)=U(z)\quad(z\ge d).
\label{plain}
\end{equation}
For $z>d$ the electron density is that of the band $P$. For $z<d$ it is still written in terms of $U$, but both $U$ and $P$ lie many $kT$ above $U_b$ there, and $n$ is negligible in either form. Thus $P$ obeys the equation and boundary conditions of a diode without the sheet, but with barrier
\begin{equation}
\boxed{\phi_{\rm eff}=\phi_0-\frac{\sigma d}{\varepsilon}
=\phi_0-\frac{4\pi\sigma d}{\varepsilon_r}.}
\label{main}
\end{equation}
The result holds at each bias for which the region between metal and sheet remains depleted. It concerns the barrier obtained by continuing the outer band to $z=0$.

A numerical solution of (\ref{poisson}) with mobile electrons, at zero bias and with the parameters of the next section, was compared for $z\ge d$ with the solution for a plain diode of barrier $\phi_{\rm eff}$. The largest difference was $5\times10^{-15}$ eV.

\subsection{A layer of finite thickness}

For a distributed charge, replace $g$ by
\begin{equation}
g(z)=\frac1\varepsilon\int_z^\infty(z'-z)\rho_v(z')\,dz'.
\end{equation}
Differentiation gives $g'=-(1/\varepsilon)\int_z^\infty\rho_v\,dz'$, because the integrand vanishes at the lower limit, and then $g''=\rho_v/\varepsilon$. If practically the whole layer lies in the depleted region, the same subtraction yields
\begin{equation}
\phi_{\rm eff}=\phi_0-\frac1\varepsilon
\int_0^\infty z\rho_v(z)\,dz.
\label{moment}
\end{equation}
The first moment matters, not the total charge alone. If a sheet of unchanged charge moves from $z_1$ to $z_2$, the effective barrier changes by $-\sigma(z_2-z_1)/\varepsilon$. Moving positive vacancies towards the metal raises $\phi_{\rm eff}$, although no vacancy is created or lost.

\section{The size of the shift}

The example has $\phi_0=1.00$ eV, $\varepsilon_r=30$, $N=3\times10^{18}$ cm$^{-3}$ and $T=300$ K. There are $5\times10^{13}$ vacancies per cm$^2$, each of charge $+2$, at $d=0.50$ nm. Their charge is $\sigma=1.0\,e/{\rm nm}^2$, or 16.0 $\mu$C/cm$^2$.

In eV and angstrom the factor $4\pi$ in (\ref{main}) becomes 180.95 eV\,\AA. With $\sigma=0.010\,e/$\AA$^2$ and $d=5.0$ \AA,
\begin{equation}
\frac{\sigma d}{\varepsilon}
=\frac{180.95\times0.010\times5.0}{30}\ {\rm eV}
=0.302\ {\rm eV}=0.0111\ {\rm hartree}.
\end{equation}
The effective barrier is therefore 0.698 eV. For work in nm the factor is 18.095 eV\,nm, so that $\varepsilon=30/18.095=1.658\,e/({\rm V\,nm})$.

\section{Depletion width and capacitance}

Write $y=P-U_b$ and $\psi=\phi_{\rm eff}-U_b$. Multiplying $y''=(N/\varepsilon)(1-e^{-y/kT})$ by $y'$ turns both sides into derivatives. Integration from the bulk, where $y=y'=0$, gives
\begin{equation}
\frac{y'^2}{2}=\frac N\varepsilon
\left[y-kT\left(1-e^{-y/kT}\right)\right].
\end{equation}
At the metal $y=\psi\gg kT$, so the exponential can be dropped. Gauss's law equates the depletion charge $Nw$ to $\varepsilon|P'(0)|$, which defines the width
\begin{equation}
w=\left[\frac{2\varepsilon(\phi_{\rm eff}-\xi+V_R-kT)}{N}\right]^{1/2}.
\label{width}
\end{equation}
The term $-kT$ comes from the electrons that soften the depletion edge.

The metal carries charge $-(\sigma+Nw)$. Since $\sigma$ is fixed, the differential capacitance per area is
\begin{equation}
C=N\frac{dw}{dV_R}=\frac{\varepsilon}{w},\qquad
\frac1{C^2}=\frac{2(\phi_{\rm eff}-\xi-kT+V_R)}{N\varepsilon}.
\label{cap}
\end{equation}
The slope against $V_R$ is unchanged by the sheet. The line reaches zero at $V_R=-V_i$, with $V_i=\phi_{\rm eff}-\xi-kT$ in volts, and $V_i$ falls by $\sigma d/\varepsilon$.

The bulk density $N=N_ce^{-\xi/kT}$ fixes $\xi=kT\ln(N_c/N)$. With an effective density of states $N_c=2.51\times10^{19}$ cm$^{-3}$, the value for a density-of-states mass $m_e$ at 300 K, $\xi=0.0549$ eV and $kT=0.0259$ eV. This mass is kept when the tunnelling mass is varied below. Boltzmann statistics are used at $N/N_c=0.12$; Fermi--Dirac statistics would lower $\xi$ by 0.001 eV and raise both intercepts below by 0.0006 V, leaving their difference unchanged. Without vacancies $V_i=1.000-0.0549-0.0259=0.919$ V; with them it is 0.618 V. Capacitances obtained from numerical charge differences around reverse biases of 0.5 and 1.5 V give these same intercepts. An exponential layer of equal charge and mean depth 0.5 nm also moves the intercept by 0.302 V, as (\ref{moment}) requires.

At zero bias, (\ref{width}) gives
\begin{equation}
w_0=\left[\frac{2\times1.658\times0.919}{0.0030}\right]^{1/2}{\rm nm}
=31.9\ {\rm nm}
\end{equation}
without the sheet and $w=26.1$ nm with it.

\section{Where the compensating charge sits}

At fixed bias, adding the sheet changes the magnitude of the metal charge by $\sigma-N(w_0-w)$. The fraction of the compensating charge found on the metal is
\begin{equation}
f=1-\frac{N(w_0-w)}{\sigma}.
\end{equation}
In the example $N(w_0-w)=0.0030\times5.74=0.0172\,e/{\rm nm}^2$, so $f=0.983$. The remaining 1.7\% appears as a retreat of the depletion edge. Equation (\ref{main}) already contains this response.

For a weak sheet, (\ref{width}) gives $2w_0\,\delta w=-2\sigma d/N$, hence
\begin{equation}
N|\delta w|=\sigma\frac d{w_0},\qquad f\simeq1-\frac d{w_0}.
\end{equation}
A sheet of $0.001\,e/{\rm nm}^2$ at 10 nm gives $f=0.686$ numerically, in agreement with $1-10/31.9$. At 60 nm, well beyond the depletion edge, the metal share is $5\times10^{-5}$: bulk electrons screen the sheet, and (\ref{main}) no longer applies.

When $\sigma d/\varepsilon$ approaches $\phi_0-U_b$, the outer band is no longer depleted and electrons reach the sheet. The width and capacitance formulas, (\ref{width}) and (\ref{cap}), then fail. Equation (\ref{main}) itself remains accurate for a sheet much shallower than the Debye length $(\varepsilon kT/N)^{1/2}=3.8$ nm while $\phi_{\rm eff}\ge U_b$: the electron density between metal and sheet then hardly exceeds $N$, and the resulting error in the barrier is no more than about $Nd^2/(2\varepsilon)$, or 0.0002 eV for $d=0.5$ nm.

\section{The barrier seen by the current}

\subsection{Positive and negative sheets}

For $\sigma>0$ the slope of $U$ is negative throughout the depletion layer, so the maximum is $U(0)=\phi_0$. Between metal and sheet the band falls steeply. With electrons neglected, $P(d)=P(0)+P'(0)d+Nd^2/(2\varepsilon)$, and $P'(0)=-Nw/\varepsilon$. Since $U(d)=P(d)$,
\begin{equation}
U(d)=\phi_0-\frac{\sigma d}\varepsilon
-\frac N\varepsilon\left(wd-\frac{d^2}{2}\right).
\label{atd}
\end{equation}
This gives 0.675 eV. The spike is thus 0.325 eV high and 0.5 nm thick.

Equation (\ref{atd}) holds for either sign of $\sigma$, with $w$ evaluated for the corresponding $\phi_{\rm eff}$. A negative sheet can raise the band top itself. On $0<z<d$ the curvature $N/\varepsilon$ is positive, so the maximum lies at an end of the interval; it lies at the sheet when $U(d)>\phi_0$, that is, when
\begin{equation}
|\sigma|>N\left(w-\frac d2\right).
\end{equation}
Reversing the sign of $\sigma$ in the example raises the top to 1.269 eV. The rise is 0.033 eV less than $|\sigma|d/\varepsilon$ because the depletion field lowers the band between metal and sheet.

\subsection{Tunnelling through the spike}

A current barrier $\phi_J$ can be defined from the one-way electron flux out of the metal at zero bias:
\begin{equation}
e^{-\phi_J/kT}=\frac1{kT}\int_\xi^\infty
\mathcal T(E)\ln\left(1+e^{-E/kT}\right)dE.
\label{flux}
\end{equation}
The semiclassical transmission is
\begin{equation}
\mathcal T(E)=\exp\left[-2\int\sqrt{2m\max(U-E,0)}\,dz\right].
\end{equation}
If the spike is opaque, $\mathcal T$ is zero below $\phi_0$ and one above it. For $\phi_0\gg kT$ the logarithm becomes $e^{-E/kT}$, and (\ref{flux}) gives $\phi_J=\phi_0$. The sheet then leaves the current barrier where it was, as long as the electron's own image energy, treated below, is left out. Raising the mass to $10^6m_e$ to suppress tunnelling gives 0.998 eV numerically.

At finite mass the semiclassical lowering of $\phi_J$ is 0.259 eV for $m=m_e$ and 0.213 eV for $m=5m_e$. Both are below 0.302 eV, in this approximation mainly because the spike still reflects electrons. A smaller part of the difference comes from tunnelling through the ordinary depletion barrier, which lowers $\phi_J$ more without the sheet than with it. The opacity of the spike can be estimated by treating it as a triangle of height $B$. For an electron at the energy of its base,
\begin{equation}
2\int_0^d\sqrt{2mB(1-z/d)}\,dz=\frac43d\sqrt{2mB}.
\end{equation}
For $B=0.325$ eV and $d=0.5$ nm this exponent is about 1.9 for $m_e$ and 4.4 for $5m_e$. Such small exponents strain the semiclassical formula, so the flux ratios given below should be trusted only to within a factor of a few, and only for a planar sheet. The error is one-sided here: the one-dimensional Schr\"odinger equation for the same band, matched to a flat free-electron band in the metal, gives lowerings of 0.276 eV for $m_e$ and 0.246 eV for $5m_e$, and flux ratios larger by factors of about 2 and 3.5. Placing a sheet at 3 nm, with $\sigma$ reduced sixfold to keep $\sigma d$ fixed, leaves the capacitance shift unchanged but reduces the semiclassical current lowering to 0.108 eV for $m_e$ (0.131 eV from the Schr\"odinger equation). A thicker spike is a poorer path even though its dipole moment is the same.

The flux rises by $e^{0.259/0.0259}\simeq2\times10^4$ for $m_e$ and by $4\times10^3$ for $5m_e$, against $1.2\times10^5$ if the whole shift acted. At 358 K, with doping and vacancy charge held fixed, the factor for $m_e$ is $4\times10^3$.

\subsection{The travelling electron's own image}

An electron at depth $z$ is attracted by its image at distance $2z$ with force $1/[4\pi\varepsilon_i(2z)^2]$. Integrating from $z$ to infinity gives an energy $-1/(16\pi\varepsilon_iz)$. This image belongs to the moving electron and is distinct from the vacancy image in (\ref{main}). The permittivity $\varepsilon_i$ depends on how fast the lattice responds to the electron.

With this energy included both with and without the sheet, the semiclassical lowering for $m_e$ is 0.259 eV for a static relative permittivity of 30 and 0.283 eV for an optical value of 6. In a uniform field $F$, maximizing $-Fz-1/(16\pi\varepsilon_iz)$ gives $z_m=(16\pi\varepsilon_iF)^{-1/2}$ and lowers the top by $\sqrt{F/(4\pi\varepsilon_i)}$. The strong field in the spike makes this reduction of the top larger with the sheet than without it, so the top is no longer unmoved: the sheet takes it from 0.948 to 0.823 eV for a permittivity of 30, and from 0.883 to 0.605 eV for 6, where the spike stands only 0.012 eV above the maximum of the outer band. The lowering of the current barrier nevertheless changes little from its value of 0.259 eV without the image energy. The difference of 0.024 eV found for a permittivity of 6 is a factor of 2.5 in flux, which is within the uncertainty of the semiclassical formula and does not establish a real increase: the Schr\"odinger equation, with the image energy cut off at the bottom of the metal band, gives 0.276 to 0.280 eV for both permittivities.

\section{Separate vacancies instead of a smooth sheet}

On a square lattice of spacing $a$, each in-plane wavevector $G\ne0$ of the sheet produces a potential decaying as $e^{-G|z-d|}$. Solving $(\partial_z^2-G^2)V_G=-(\sigma/\varepsilon)\delta(z-d)$ and subtracting the image term gives
\begin{equation}
V_G=\frac{\sigma}{2\varepsilon G}
\left[e^{-G(z-d)}-e^{-G(z+d)}\right]
=\frac{\sigma}{\varepsilon G}e^{-Gz}\sinh(Gd)
\end{equation}
for $z>d$. As $G\to0$ this becomes the uniform step $\sigma d/\varepsilon$. Here $a=1.41$ nm. Directly above a vacancy, the sum over $G\ne0$ lowers the band by a further 0.041 eV at $z=1$ nm and 0.0004 eV at 2 nm. Direct sums over point charges and images agree at both heights.

Random positions cause variations that decay more slowly. For $z\gg d$, a vacancy of charge $q$ and its image give $V_1=qdz/[2\pi\varepsilon(r^2+z^2)^{3/2}]$ at lateral distance $r$. With $n_v$ independent vacancies per area, the variance is
\begin{equation}
s^2=n_v\int_0^\infty V_1^2\,2\pi r\,dr
=\frac{n_vq^2d^2}{8\pi\varepsilon^2z^2},
\end{equation}
because $\int_0^\infty r(r^2+z^2)^{-3}dr=1/(4z^4)$. Dividing $s$ by the mean step $n_vqd/\varepsilon$ gives
\begin{equation}
\frac{s}{\sigma d/\varepsilon}=\frac1{z\sqrt{8\pi n_v}}.
\end{equation}
At 5 nm this is a spread of 0.017 eV, also found by sampling 4000 random layers of radius 40 nm. The planar tunnelling calculation omits such variations, which are stronger near the sheet: the random spread is 0.09 eV at 1 nm, more than $3kT$, and on the square lattice the lowering at $z=d$ midway between four vacancies is 0.20 eV instead of 0.30 eV. Since the spacing of the vacancies exceeds the thickness of the spike, the planar spike is only an average picture.

\section{Relation to a real memory contact}

The parameters are rough values for a Pt/TiO$_2$ film. Bulk rutile has a much larger permittivity, roughly 100; using that value with the same $\sigma$ and $d$ reduces the shift to 0.09 eV. The spike field of 6.5 MV/cm is high for an oxide film, but it extends over only 0.5 nm; beyond the sheet it is 0.46 MV/cm. A field-dependent permittivity would alter the result.

Real vacancies move, and in memory cells of the valence-change type that movement switches the resistance. The mean field on the sheet pulls them towards the metal. For a 0.28 nm hop towards the metal, with the saddle point halfway, this mean field lowers the hopping barrier by
\begin{equation}
2\times\frac{0.650+0.046}{2}\times0.14\ {\rm eV}\simeq0.10\ {\rm eV}.
\end{equation}
A single vacancy leaving the square lattice, with its own image included, gains 0.12 eV over the same half hop. If the whole sheet made one such hop, $d$ would fall to 0.22 nm and the shift to 0.13 eV. Retention therefore depends on the hopping barrier as well as on the initial dipole. Many oxide cells also switch in narrow filaments; the planar formula then requires a vacancy patch much wider than the depth at which the band is evaluated.

\section{Use in a calculation}

For capacitance and the outer band, with the vacancies well inside the depletion layer, compute the moment in (\ref{moment}) and use $\phi_{\rm eff}$ in a plain diode model. For current, retain $\phi_0$ and the explicit spike; lowering $\phi_0$ as well would count the dipole twice. On a grid of spacing $h$, a sheet at a node is a charge density $\sigma/h$ there, which reproduces the slope jump (\ref{jump}). The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough Pt/TiO2 film values)
barrier phi0 = 1.00 eV, eps_r = 30
doping = 3.0e+18 cm^-3, T = 300 K
vacancies = 5.0e+13 cm^-2, charge +2
sheet depth d = 0.50 nm
MAIN RESULT
sheet charge = 16.02 uC/cm2
barrier shift sigma*d/eps = 0.3016 eV
same shift = 0.01108 hartree
coefficient 4*pi = 180.951 eV angstrom
extrapolated barrier = 0.6984 eV
POISSON-BOLTZMANN CHECKS
bulk band edge xi = 0.0549 eV, kT = 0.02585 eV
largest outside band error = 5.2e-15 eV
1/C^2 intercept, no sheet = 0.9192 V
1/C^2 intercept, sheet = 0.6176 V
intercept shift, sheet = 0.3016 V
intercept shift, exponential layer = 0.3016 V
width w without, with sheet = 31.87, 26.13 nm
image share in metal = 0.9828
weak sheet at 10 nm: metal share = 0.6858
weak sheet at 60 nm: metal share = 0.00005
negative sheet: band top = 1.2686 eV
positive sheet: band top = 1.0000 eV
band edge at positive sheet = 0.6750 eV
CURRENT BARRIER LOWERING (semiclassical)
mass 1 m_e = 0.2594 eV, mass 5 m_e = 0.2133 eV
mass 1 m_e, d = 3 nm, same sigma*d = 0.1079 eV
opaque spike: current barrier = 0.9980 eV
with image force, eps 30 = 0.2590 eV
with image force, eps 6 = 0.2830 eV
no image force, 358 K = 0.2526 eV
ideal current ratio exp(shift/kT) = 1.17e+05
current ratio, mass 1, 300 K = 2.28e+04
current ratio, mass 5, 300 K = 3.84e+03
current ratio, mass 1, 358 K = 3.59e+03
OTHER NEGLECTED EFFECTS
lattice spacing of vacancies = 1.414 nm
lattice ripple at 1 nm = 0.0412 eV
lattice ripple at 2 nm = 0.00036 eV
random spread at 5 nm, formula = 0.0170 eV
random spread at 5 nm, sampled = 0.0169 eV
field in spike = 6.50 MV/cm
field beyond sheet = 0.464 MV/cm
hop length = 0.28 nm
hop-barrier change (mean field) = 0.098 eV
shift if eps_r = 100 = 0.0905 eV
doping / band states = 0.120
\end{verbatim}
